\section*{Intersubband polaritons and the TM0 gap of a filled double-metal cavity, part 1}

(Sections cited here and not found follow in the second part.)

\section*{First half: the response of the wells}

Two parallel metal plates, a distance $L$ apart, enclose a stack of identical doped quantum wells. The growth axis $z$ is normal to the plates, and light travels along $x$ between them. The stack has period $d$ and reaches from plate to plate, so that $L$ is a whole number of periods. Each well holds a sheet density $N$ of electrons, all in the first subband, and the second subband is empty. The problem asks how light in the cavity mixes with the transition between these subbands, and at which frequencies the mixed waves, the intersubband polaritons, cannot travel.

The following assumptions hold until they are lifted by name. The subbands are parallel, so every electron has the same transition frequency $\omega_{12}$, whatever its in-plane momentum. Electrons interact through the mean electric field that they produce (the time-dependent Hartree approximation), and the response is linear. The wells are isolated from each other: no tunnelling, and each transition density lies within its own period. All other polarisation is described by a constant relative permittivity $\varepsilon_b$, the same in wells and barriers. There is no loss. SI equations are used, the electron charge is $-e$ with $e>0$, and fields vary as $e^{i(kx-\omega t)}$. Energies in meV stand for $\hbar\omega$.

\subsection*{(a) The polarisation of one transition}

\textbf{Question.} The subband functions $\psi_1(z)$ and $\psi_2(z)$ are real and orthonormal. An electron is in the state $c_1\psi_1+c_2\psi_2$ with $|c_2|\ll1$. Find the polarisation $P(z,t)$ along $z$ of a well to first order in $c_2$.

\textbf{Solution.} The density of $N$ such electrons per unit area is
\begin{equation}
N|c_1\psi_1+c_2\psi_2|^2=N\left(|c_1|^2\psi_1^2+|c_2|^2\psi_2^2+2\,\mathrm{Re}(c_1^*c_2)\,\psi_1\psi_2\right).
\end{equation}
The change of the first two terms is of second order, because $|c_1|^2=1-|c_2|^2$. With $X=2\,\mathrm{Re}(c_1^*c_2)$ the induced charge density is therefore $\rho=-eNX\psi_1\psi_2$. Polarisation and charge are related by $\partial_zP=-\rho$ when the variation along $x$ is slow on the scale of a well. Integration from the left, where $P=0$, gives
\begin{equation}
P(z,t)=eN\,u(z)\,X(t),\qquad u(z)=\int_{-\infty}^{z}\psi_1(z')\psi_2(z')\,dz'.
\label{P}
\end{equation}
The function $u$ is dimensionless. It vanishes on the far left by definition and on the far right because $\psi_1$ and $\psi_2$ are orthogonal. Its integral is found by parts:
\begin{equation}
\int u\,dz=\bigl[zu\bigr]-\int z\,\psi_1\psi_2\,dz=-z_{12},
\label{uz}
\end{equation}
where $z_{12}$ is the dipole length. The profile $u$ thus tells where within the well the dipole sits, and $z_{12}$ tells how large it is.

\subsection*{(b) The equation of motion}

\textbf{Question.} An induced field $E(z,t)$ along $z$ acts on the electrons. Show that $X$ obeys the equation of a driven oscillator and find the driving term.

\textbf{Solution.} The potential energy $V$ of an electron in the field obeys $\partial_zV=eE$, because the force is $-eE=-\partial_zV$. Its matrix element between the subbands, again by parts, is
\begin{equation}
V_{12}=\int\psi_1\psi_2V\,dz=\bigl[uV\bigr]-\int u\,\partial_zV\,dz=-e\int uE\,dz .
\label{V12}
\end{equation}
The amplitudes obey
\begin{align}
i\hbar\dot c_1&=(E_1+V_{11})c_1+V_{12}c_2,\\
i\hbar\dot c_2&=(E_2+V_{22})c_2+V_{12}c_1 .
\end{align}
For $\rho_{21}=c_1^*c_2$ the product rule gives
\begin{equation}
i\hbar\dot\rho_{21}=(E_2-E_1+V_{22}-V_{11})\rho_{21}+V_{12}\left(|c_1|^2-|c_2|^2\right).
\label{rho}
\end{equation}
The product of $V_{22}-V_{11}$ with $\rho_{21}$ is of second order, since both are induced. The population difference equals one to first order. Put $\hbar\omega_{12}=E_2-E_1$ and $\rho_{21}=a+ib$. The imaginary and real parts of \eqref{rho} are
\begin{equation}
\dot a=\omega_{12}b,\qquad \dot b=-\omega_{12}a-V_{12}/\hbar .
\end{equation}
Differentiating the first, inserting the second, and using $X=2a$ with \eqref{V12}, one finds
\begin{equation}
\ddot X+\omega_{12}^2X=-\frac{2\omega_{12}}{\hbar}V_{12}=\frac{2\omega_{12}e}{\hbar}\int uE\,dz .
\label{osc}
\end{equation}
The field is weighted with the same profile $u$ that shapes the polarisation. If some electrons were in the second subband, the last term of \eqref{rho} would carry the difference of the populations, and $N$ would be replaced by $N_1-N_2$ in the collective response below.

\subsection*{(c) The depolarisation shift}

\textbf{Question.} The field in \eqref{osc} includes the field of the moving electrons themselves. Find the frequency at which a well oscillates when the displacement $D_z$ vanishes, and express the result through the oscillator strength $f_{12}=2m\omega_{12}z_{12}^2/\hbar$, with $m$ the effective mass.

\textbf{Solution.} There is no free charge besides that already counted in $P$, so the divergence of the displacement vanishes. When fields change slowly along $x$, this makes $D_z=D$ uniform across a well, while $E$ is not uniform:
\begin{equation}
D=\varepsilon_0\varepsilon_bE+P\quad\Longrightarrow\quad E(z)=\frac{D-eNu(z)X}{\varepsilon_0\varepsilon_b}.
\label{E}
\end{equation}
Insert this in \eqref{osc} and move the part proportional to $X$ to the left:
\begin{equation}
\ddot X+\left(\omega_{12}^2+\omega_P^2\right)X=\frac{2\omega_{12}e}{\hbar\varepsilon_0\varepsilon_b}\,D\int u\,dz,
\qquad
\omega_P^2=\frac{2\omega_{12}e^2N}{\hbar\varepsilon_0\varepsilon_b}\int u^2dz .
\label{dep}
\end{equation}
For $D=0$ the well oscillates at
\begin{equation}
\tilde\omega=\sqrt{\omega_{12}^2+\omega_P^2}.
\label{wt}
\end{equation}
The shift is upward because the field $-P/(\varepsilon_0\varepsilon_b)$ opposes the displacement of the charge and adds to the restoring force.

To bring in $f_{12}$, define an effective thickness of the polarised layer,
\begin{equation}
L_{\rm eff}=\frac{\left(\int u\,dz\right)^2}{\int u^2dz}=\frac{z_{12}^2}{\int u^2dz}.
\label{Leff}
\end{equation}
Then $\int u^2dz=z_{12}^2/L_{\rm eff}$, and $2\omega_{12}z_{12}^2/\hbar=f_{12}/m$ turns \eqref{dep} into
\begin{equation}
\omega_P^2=\frac{e^2Nf_{12}}{m\varepsilon_0\varepsilon_bL_{\rm eff}} .
\label{wP}
\end{equation}
This is the square of a plasma frequency for the density $N/L_{\rm eff}$, weighted with the oscillator strength.

\subsection*{(d) The permittivity of the stack}

\textbf{Question.} Light with a wavelength much longer than $d$ feels the average field $\langle E\rangle$ over a period. Find $\varepsilon_{zz}$ from $D=\varepsilon_0\varepsilon_{zz}\langle E\rangle$. Which quantity measures how completely the wells fill the cavity, and how large can it be?

\textbf{Solution.} At frequency $\omega$, $\ddot X=-\omega^2X$, and \eqref{dep} gives
\begin{equation}
X=\frac{2\omega_{12}e}{\hbar\varepsilon_0\varepsilon_b}\,\frac{\int u\,dz}{\tilde\omega^2-\omega^2}\,D .
\end{equation}
The average polarisation is $\langle P\rangle=eNX\int u\,dz/d$, hence
\begin{equation}
\langle P\rangle=\frac{2\omega_{12}e^2N}{\hbar\varepsilon_0\varepsilon_b}\,\frac{(\int u\,dz)^2}{d}\,\frac{D}{\tilde\omega^2-\omega^2}
=\frac{f\omega_P^2}{\tilde\omega^2-\omega^2}\,D,\qquad f=\frac{L_{\rm eff}}{d},
\label{Pav}
\end{equation}
because $(\int u\,dz)^2=L_{\rm eff}\int u^2dz$. Averaging \eqref{E} gives $\varepsilon_0\varepsilon_b\langle E\rangle=D-\langle P\rangle$, so
\begin{equation}
\frac{\varepsilon_b}{\varepsilon_{zz}}=1+\frac{f\omega_P^2}{\omega^2-\tilde\omega^2}
\quad\Longrightarrow\quad
\varepsilon_{zz}=\varepsilon_b\,\frac{\omega^2-\tilde\omega^2}{\omega^2-\tilde\omega^2+f\omega_P^2}.
\label{eps}
\end{equation}
The inverse permittivities are averaged, since the layers are crossed by a common $D$, like capacitors in series.

The filling factor is $f$, and it measures polarisation, not material. For $u$ confined to one period, the Cauchy--Schwarz inequality applied to $u$ and the constant function $1$ reads
\begin{equation}
\left(\int_du\cdot1\,dz\right)^2\le d\int_du^2dz\quad\Longrightarrow\quad f\le1 .
\end{equation}
Equality requires a constant $u$. But $u$ is continuous and vanishes at both ends of the period, so an isolated well has $f<1$. The value $f=1$ is the limit of a polarisation that is uniform throughout the cavity. A stack that reaches from plate to plate is thus full of wells without being full in this sense.

\subsection*{(e) Wells without barriers}

\textbf{Question.} Find $f$ for infinitely deep square wells of width $a$ that touch each other, $d=a$.

\textbf{Solution.} With $\theta=\pi z/a$, the functions are $\sqrt{2/a}\,\sin\theta$ and $\sqrt{2/a}\,\sin2\theta$. Their product is $(4/a)\sin^2\theta\cos\theta$, and integration with $dz=(a/\pi)d\theta$ gives
\begin{equation}
u=\frac{4}{3\pi}\sin^3\theta .
\end{equation}
Two integrals are needed. First, $\int_0^\pi\sin^3\theta\,d\theta=\int_{-1}^{1}(1-c^2)\,dc=4/3$. Second, $\sin^6\theta=(1-\cos2\theta)^3/8$ has the mean $(1+3/2)/8=5/16$, because the odd powers of the cosine average to zero. Therefore
\begin{equation}
\int u\,dz=\frac{16a}{9\pi^2},\qquad \int u^2dz=\frac{16}{9\pi^2}\,\frac{5a}{16}=\frac{5a}{9\pi^2},\qquad
f=\frac{256}{81\pi^4}\,\frac{9\pi^2}{5}=\frac{256}{45\pi^2}\approx0.576 .
\end{equation}
Even with no barrier thickness at all, little more than half of the height counts as filled. The polarisation is concentrated at the centre of the well and falls as $\sin^3\theta$ towards the walls.

\subsection*{(f) A GaAs well in numbers}

\textbf{Question.} A GaAs well of width 10 nm lies between AlGaAs barriers 8 nm thick and 270 meV high. Take $m=0.067$ electron masses, $\varepsilon_b=10.9$ and $N=2.0\times10^{12}\ \mathrm{cm^{-2}}$. Find the parameters of the response.

\textbf{Solution.} Numerical solution of the one-dimensional Schrödinger equation for a single well, with the same mass everywhere, gives $E_1=33.4$ meV and $E_2=128.8$ meV. Both agree within 0.1 meV with the roots of the matching conditions at the walls. The transition energy is $\hbar\omega_{12}=95.4$ meV and the dipole length is $|z_{12}|=2.42$ nm.

The Fermi energy at zero temperature, $E_F=\pi\hbar^2N/m=71.5$ meV, is below 95.4 meV, so one subband is filled, as assumed. It also supplies $\hbar^2/m=E_F/(\pi N)=71.46/(\pi\times0.0200)=1137\ \mathrm{meV\,nm^2}$, and with it
\begin{equation}
f_{12}=\frac{2\,\hbar\omega_{12}\,z_{12}^2}{\hbar^2/m}=\frac{2\times95.37\times2.420^2}{1137}=0.98 .
\end{equation}
The profile $u$ gives $L_{\rm eff}=7.99$ nm, less than the width of the well, and
\begin{equation}
f=\frac{7.988}{18.0}=0.444 .
\end{equation}
From \eqref{wP} follows $\hbar\omega_P=68.1$ meV, and \eqref{wt} then gives
\begin{equation}
\hbar\tilde\omega=\sqrt{95.37^2+68.13^2}\ \mathrm{meV}=117.2\ \mathrm{meV}.
\end{equation}

The shift was tested against direct motion. The two amplitudes were propagated in time in the Poisson potential of the change in their density from its ground-state value, with the second-order terms kept, starting with an amplitude of $10^{-3}$ in the second subband. The dipole oscillated over ten bare periods with an energy of 117.21 meV, the same as the formula to the digits given.

\section*{Second half: light in the cavity}

The symbols carried over are these. The bare transition frequency is $\omega_{12}$, the intersubband plasma frequency is $\omega_P$, and $\tilde\omega=\sqrt{\omega_{12}^2+\omega_P^2}$ is the depolarisation-shifted frequency. The polarisation of a well is $P=eNu(z)X(t)$, with $N$ the sheet density. The filling factor is $f=L_{\rm eff}/d=(\int u\,dz)^2/(d\int u^2dz)$, where $d$ is the period; $f=1$ means uniform polarisation. For waves long against $d$ the stack has
\begin{equation}
\frac{\varepsilon_b}{\varepsilon_{zz}}=1+\frac{f\omega_P^2}{\omega^2-\tilde\omega^2}.
\label{eps2}
\end{equation}
The example has $\hbar\omega_{12}=95.4$, $\hbar\omega_P=68.1$ and $\hbar\tilde\omega=117.2$ meV, $f=0.444$ and $d=18$ nm.

\subsection*{(g) The lowest mode between the plates}

\textbf{Question.} The plates are perfect conductors. Consider waves with magnetic field $H_y$ and electric fields $E_x$, $E_z$. Find the relation between $k$ and $\omega$ for the mode, called TM0, whose $H_y$ is nearly uniform in $z$.

\textbf{Solution.} For fields that vary as $e^{i(kx-\omega t)}$, the needed components of Maxwell's equations are
\begin{align}
\partial_zE_x-ikE_z&=i\omega\mu_0H_y,\label{far}\\
D_z&=-\frac{k}{\omega}H_y,\qquad D_x=\frac{1}{i\omega}\,\partial_zH_y .\label{amp}
\end{align}
Average \eqref{far} over the height. The first term gives the difference of $E_x$ at the two plates, which is zero, so $-k\langle E_z\rangle=\omega\mu_0\langle H_y\rangle$. With $H_y$ uniform, $D_z$ is uniform by \eqref{amp}, and $\langle E_z\rangle=D_z/(\varepsilon_0\varepsilon_{zz})=-kH_y/(\omega\varepsilon_0\varepsilon_{zz})$. Hence
\begin{equation}
k^2=\varepsilon_{zz}(\omega)\,\frac{\omega^2}{c^2}.
\label{tm0}
\end{equation}
The in-plane permittivity has dropped out. In a layered medium $H_y$ is uniform only approximately. With $\varepsilon_{\rm loc}(z)$ the local permittivity along $z$, \eqref{far} and \eqref{amp} give $\partial_z(\varepsilon_{xx}^{-1}\partial_zH_y)=(k^2/\varepsilon_{\rm loc}-\omega^2/c^2)H_y$. With $k^2$ from \eqref{tm0}, the relative variation of $H_y$ within a period is of order $|\varepsilon_{xx}(\varepsilon_{zz}/\varepsilon_{\rm loc}-1)|(\omega d/c)^2$. Where $\varepsilon_{zz}$ and thus $k$ grow without limit, the approximation ends.

We now have the permittivity $\varepsilon_{zz}$ of the stack, with its depolarisation shift and filling factor, and the relation between $k$ and $\omega$ for the TM0 mode. It remains to find the polariton branches and the frequencies forbidden to this mode, to see whether other modes travel there, and to judge how far the GaAs example departs from the model.

Numerical values quoted here were computed with a short program.
